# Dirac-Coulomb bound-state energies and the sign rule for n_r = 0: a numerical check

```python
# Dirac-Coulomb bound states, units hbar = m = c = 1, potential V = -a/r, a = Z*alpha.
# psi = (1/r)(G Omega_{kappa m}, i F Omega_{-kappa m}), (sigma.L + 1) Omega = -kappa Omega.
# Claim: for 0 < a < |kappa|, gamma = sqrt(kappa^2 - a^2), the levels in -1 < E < 1 are
#   E = [1 + (a/(n_r + gamma))^2]^(-1/2), n_r >= 0 for kappa < 0, n_r >= 1 for kappa > 0.
# Symbols: lam = sqrt(1-E^2), nu = sqrt((1-E)/(1+E)), rho = lam r, eta = a E/lam,
#   (G,F) = exp(-rho) rho^gamma sum (g_k,f_k) rho^k, s_k = g_k + f_k/nu, g_0 = 1.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import alpha, physical_constants
from scipy.integrate import odeint, solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 40
mc2_keV = physical_constants['electron mass energy equivalent in MeV'][0] * 1e3
Z = 47
aAg = mp.mpf(Z * alpha)

def gamma_of(kap, a): return mp.sqrt(kap**2 - a**2)
def level(nr, kap, a): return 1 / mp.sqrt(1 + (a / (nr + gamma_of(kap, a)))**2)
def scales(E, a):
    lam = mp.sqrt(1 - E**2)
    return lam, mp.sqrt((1 - E) / (1 + E)), a * E / lam

def coeffs(kap, a, E, K, sign=1):
    gam, nu = sign * gamma_of(kap, a), scales(E, a)[1]
    g, f = [mp.mpf(1)], [(gam + kap) / a]
    for k in range(1, K + 1):
        s = g[-1] + f[-1] / nu
        x = mp.lu_solve(mp.matrix([[gam + k + kap, -a], [a, gam + k - kap]]),
                        mp.matrix([s, nu * s]))
        g.append(x[0]); f.append(x[1])
    return gam, g, f, [u + v / nu for u, v in zip(g, f)]

def radial(gam, c, rho): return mp.exp(-rho) * rho**gam * mp.polyval(c[::-1], rho)

# ---- symbolic: recursion, its solution, and the small-a expansion
rho, gm, nu_, k_, n_, q_, x_ = sp.symbols('rho gamma nu k n q x', positive=True)
kp, a_, sv, gk, fk = sp.symbols('kappa a s gk fk', real=True)
gs, fs = sp.symbols('g0:3'), sp.symbols('f0:3')
Gs = sp.exp(-rho) * rho**gm * sum(c * rho**i for i, c in enumerate(gs))
Fs = sp.exp(-rho) * rho**gm * sum(c * rho**i for i, c in enumerate(fs))
res = [sp.diff(Gs, rho) + kp * Gs / rho - (1 / nu_ + a_ / rho) * Fs,
       sp.diff(Fs, rho) - kp * Fs / rho - (nu_ - a_ / rho) * Gs]
res = [sp.expand(sp.powsimp(sp.expand(e * sp.exp(rho) * rho / rho**gm))) for e in res]
for i in range(3):
    prev = gs[i - 1] + fs[i - 1] / nu_ if i else 0
    assert sp.expand(res[0].coeff(rho, i) - ((gm + i + kp) * gs[i] - a_ * fs[i] - prev)) == 0
    assert sp.expand(res[1].coeff(rho, i) - (a_ * gs[i] + (gm + i - kp) * fs[i] - nu_ * prev)) == 0
sol = sp.solve([(gm + k_ + kp) * gk - a_ * fk - sv, a_ * gk + (gm + k_ - kp) * fk - nu_ * sv],
               [gk, fk], dict=True)[0]
D = k_ * (2 * gm + k_)
eta_ = a_ * (1 - nu_**2) / (2 * nu_)
for e in (sol[gk] - (gm + k_ - kp + a_ * nu_) * sv / D,
          sol[fk] - (nu_ * (gm + k_ + kp) - a_) * sv / D,
          sol[gk] + sol[fk] / nu_ - 2 * (gm + k_ - eta_) * sv / D):
    num = sp.expand(sp.numer(sp.together(e)))
    assert sp.expand(sp.rem(num, a_**2 + gm**2 - kp**2, a_)) == 0
Ex = (1 + x_ / (n_ - q_ + sp.sqrt(q_**2 - x_))**2)**sp.Rational(-1, 2)
assert sp.simplify(sp.diff(Ex, x_).subs(x_, 0) + 1 / (2 * n_**2)) == 0
assert sp.simplify(sp.diff(Ex, x_, 2).subs(x_, 0) / 2
                   + (n_ / q_ - sp.Rational(3, 4)) / (2 * n_**4)) == 0

# ---- full Cartesian Dirac operator by finite differences
sig = [mp.matrix([[0, 1], [1, 0]]), mp.matrix([[0, -1j], [1j, 0]]), mp.matrix([[1, 0], [0, -1]])]
def rad(p): return mp.sqrt(sum(c * c for c in p))
def omega(kap, twom, p):
    l = kap if kap > 0 else -kap - 1
    th, ph, m = mp.acos(p[2] / rad(p)), mp.atan2(p[1], p[0]), mp.mpf(twom) / 2
    Y = lambda ml: mp.spherharm(l, ml, th, ph) if abs(ml) <= l else mp.mpf(0)
    cp, cm = mp.sqrt((l + m + 0.5) / (2 * l + 1)), mp.sqrt((l - m + 0.5) / (2 * l + 1))
    c1, c2 = (cp, cm) if kap < 0 else (-cm, cp)
    return mp.matrix([c1 * Y((twom - 1) // 2), c2 * Y((twom + 1) // 2)])
def grad(fun, p, h=mp.mpf('1e-12')):
    out = []
    for i in range(3):
        u, d = list(p), list(p)
        u[i] += h; d[i] -= h
        out.append((fun(u) - fun(d)) / (2 * h))
    return out
def sdot(v): return sig[0] * v[0] + sig[1] * v[1] + sig[2] * v[2]
def dirac_residual(kap, twom, G, F, E, a, p):
    up = lambda y: omega(kap, twom, y) * (G(rad(y)) / rad(y))
    lo = lambda y: omega(-kap, twom, y) * (1j * F(rad(y)) / rad(y))
    V = -a / rad(p)
    return (sdot(grad(lo, p)) * (-1j) + up(p) * (1 + V - E),
            sdot(grad(up, p)) * (-1j) + lo(p) * (-1 + V - E))
p0 = [mp.mpf('1.3'), mp.mpf('-0.7'), mp.mpf('2.1')]
r0 = rad(p0)
for kap, nr, twom in [(-1, 0, 1), (1, 1, -1), (-2, 1, 3), (2, 1, 1), (-3, 0, -1)]:
    Om, Omb = omega(kap, twom, p0), omega(-kap, twom, p0)
    d = grad(lambda y: omega(kap, twom, y), p0)
    L = [(d[(i + 2) % 3] * p0[(i + 1) % 3] - d[(i + 1) % 3] * p0[(i + 2) % 3]) * (-1j) for i in range(3)]
    assert mp.norm(Om) > 1e-2
    assert mp.norm(sdot(L) + Om * (1 + kap)) < 1e-18
    assert mp.norm(sdot([Om * (c / r0) for c in p0]) + Omb) < 1e-30
    G, F, E = (lambda r: r**2 * mp.exp(-r)), (lambda r: r * mp.exp(-r * r / 3)), mp.mpf('0.4')
    ru, rl = dirac_residual(kap, twom, G, F, E, aAg, p0)
    eu = -(mp.diff(F, r0) - kap * F(r0) / r0 + (E - 1 + aAg / r0) * G(r0)) / r0
    el = 1j * (mp.diff(G, r0) + kap * G(r0) / r0 - (E + 1 + aAg / r0) * F(r0)) / r0
    assert mp.norm(ru - Om * eu) + mp.norm(rl - Omb * el) < 1e-18
    E = level(nr, kap, aAg); lam = scales(E, aAg)[0]
    gam, g, f, s = coeffs(kap, aAg, E, nr)
    ru, rl = dirac_residual(kap, twom, lambda r: radial(gam, g, lam * r),
                            lambda r: radial(gam, f, lam * r), E, aAg, p0)
    assert mp.norm(ru) + mp.norm(rl) < 1e-18

# ---- termination, degree, nodes of G, and <beta> = E by quadrature
for kap in (-3, -2, -1, 1, 2, 3):
    for nr in range(5):
        E = level(nr, kap, aAg)
        gam, g, f, s = coeffs(kap, aAg, E, nr + 1)
        if nr == 0 and kap > 0:
            assert abs(s[0] / (2 * kap / (kap - gam)) - 1) < 1e-30
            continue
        assert abs(g[-1]) + abs(f[-1]) < 1e-30 and abs(g[nr]) > 1e-6
        roots = np.roots([float(c) for c in g[nr::-1]])
        nodes = sum(1 for z in roots if abs(z.imag) < 1e-9 and z.real > 0)
        assert nodes == nr + abs(kap) - (kap if kap > 0 else -kap - 1) - 1
        if nr <= 1 and abs(kap) <= 2:
            I = [mp.quad(lambda t: radial(gam, c[:nr + 1], t)**2, [0, 2, 10, 30, 70]) for c in (g, f)]
            assert abs((I[0] - I[1]) / (I[0] + I[1]) - E) < 1e-20

# ---- non-terminating series: ODE integration, Kummer function, growth
def ode_solution(kap, a, E, rho_end):
    a, nu, gam = float(a), float(scales(E, a)[1]), float(gamma_of(kap, a))
    rhs = lambda t, y: [-kap * y[0] + (math.exp(t) / nu + a) * y[1],
                        kap * y[1] + (nu * math.exp(t) - a) * y[0]]
    st = 1e-11
    return solve_ivp(rhs, [math.log(st), math.log(rho_end)], [st**gam, st**gam * (gam + kap) / a],
                     method='DOP853', rtol=1e-11, atol=1e-60).y[:, -1]
for kap, E in [(2, mp.mpf('0.9')), (-1, mp.mpf('-0.3')), (1, level(0, 1, aAg))]:
    gam, g, f, s = coeffs(kap, aAg, E, 150)
    eta = scales(E, aAg)[2]
    Gn, Fn = ode_solution(kap, aAg, E, 10.0)
    assert abs(Gn / radial(gam, g, 10) - 1) < 1e-7 and abs(Fn / radial(gam, f, 10) - 1) < 1e-7
    assert abs(mp.polyval(s[::-1], 20) / (s[0] * mp.hyp1f1(gam + 1 - eta, 2 * gam + 1, 40)) - 1) < 1e-25
    kmin = max(1, int(mp.ceil(2 * gam + 4 * eta)))
    assert all(s[k] / s[k - 1] >= 1.5 / k for k in range(kmin, 151))
    slope = mp.diff(lambda t: mp.log(abs(radial(gam, s, t))), 20)
    assert abs(slope - (1 - eta / 20)) < 1e-2   # next term is of order 1/rho^2
assert all(abs(s[k] * mp.rf(2 * gam + 1, k) / (s[0] * 2**k) - 1) < 1e-25 for k in range(30))
bad = (gam, g, f, s, kmin)

# ---- the r^(-gamma) solution: growth per decade inward of norm and <1/r> integrals
decade = {}
for name, a in (('Ag', aAg), ('0.9', mp.mpf('0.9'))):
    E = mp.mpf('0.5'); nu = scales(E, a)[1]
    gam, g, f, s = coeffs(-1, a, E, 25, sign=-1)
    t = mp.mpf('0.2'); G = lambda u: radial(gam, g, u); F = lambda u: radial(gam, f, u)
    assert abs(mp.diff(G, t) - G(t) / t - (1 / nu + a / t) * F(t)) < 1e-20
    assert abs(mp.diff(F, t) + F(t) / t - (nu - a / t) * G(t)) < 1e-20
    for pw in (0, 1):
        J = lambda e: mp.quad(lambda u: (radial(gam, g[:4], u)**2 + radial(gam, f[:4], u)**2) / u**pw, [e, 10 * e])
        decade[name, pw] = J(mp.mpf('1e-10')) / J(mp.mpf('1e-9'))
        assert abs(decade[name, pw] / mp.mpf(10)**(-2 * gam + pw - 1) - 1) < 1e-6
assert decade['Ag', 0] > 1 > decade['0.9', 0] and decade['0.9', 1] > 1

# ---- shooting with the angle theta = atan(F/G) in t = ln r; the mismatch falls
# monotonically with E and equals a multiple of pi exactly at an eigenvalue.
# Any start angle except that of the r^(-gamma) solution serves: the outward flow
# is then attracted to the regular solution.
def mismatch(E, kap, a):
    rhs = lambda y, t: kap * math.sin(2 * y[0]) - a - math.exp(t) * (E - math.cos(2 * y[0]))
    rm = 3 / abs(a)
    rmax = rm + 1.5 * abs(a) / (1 - abs(E)) + 30 / math.sqrt(1 - E * E)
    opt = dict(rtol=1e-11, atol=1e-11, mxstep=100000)
    out = odeint(rhs, [1.0], [-40.0, math.log(rm)], **opt)[1, 0]
    inn = odeint(rhs, [-math.atan(math.sqrt((1 - E) / (1 + E)))],
                 [math.log(rmax), math.log(rm)], **opt)[1, 0]
    return out - inn
def shoot(kap, a, bmin):
    Es = np.sort(np.sign(a) * (1 - np.geomspace(bmin, 1.99, 14)))
    M = np.array([mismatch(E, kap, a) for E in Es])
    assert np.all(np.diff(M) < 0)
    found = []
    for i in range(len(Es) - 1):
        for j in range(math.ceil(M[i + 1] / math.pi), math.floor(M[i] / math.pi) + 1):
            found.append(brentq(lambda E: mismatch(E, kap, a) - j * math.pi,
                                Es[i], Es[i + 1], xtol=1e-12))
    return sorted(found, key=abs)
shot = {}
for name, a, ntop, kmax in (('Ag', float(aAg), 3.5, 3), ('0.9', 0.9, 2.3, 2), ('rep', -float(aAg), 2.5, 2)):
    bmin = a * a / (2 * ntop**2)
    for kap in [k for k in range(-kmax, kmax + 1) if k]:
        found = shoot(kap, a, bmin)
        cand = [float(level(nr, kap, mp.mpf(a))) for nr in range(0 if kap * a < 0 else 1, 8)]
        expected = [np.sign(a) * E for E in cand if E < 1 - bmin]
        assert len(found) == len(expected)
        assert all(abs(u - v) < 1e-8 for u, v in zip(found, expected))
        shot[name, kap] = found
shell = {}
for kap in (-3, -2, -1, 1, 2, 3):
    for E in shot['Ag', kap]:
        n = round(float(aAg) / math.sqrt(2 * (1 - E)))
        shell[n] = shell.get(n, 0) + 2 * abs(kap)
assert shell == {1: 2, 2: 8, 3: 18}
E1 = float(level(0, -1, aAg))
sm, spl = (abs(math.sin(mismatch(E1, k, float(aAg)))) for k in (-1, 1))
assert sm < 1e-6 and spl > 0.1

# ---- printed example
F_ = float
print(f"Z = {Z}, alpha = {alpha:.10f}, a = Z alpha = {F_(aAg):.8f}, mc^2 = {mc2_keV:.5f} keV")
print("gamma(|kappa|=1,2,3) = " + ", ".join(f"{F_(gamma_of(k, aAg)):.8f}" for k in (1, 2, 3)))
print(f"gamma(1) = 1/2 at Z = {math.sqrt(3) / 2 / alpha:.2f}; gamma(1) = 0 at Z = {1 / alpha:.2f}")
print("state  kappa n_r  E formula (mc^2)  E shooting (mc^2)  binding (keV)")
states = [('1s1/2', -1, 0), ('2s1/2', -1, 1), ('2p1/2', 1, 1), ('2p3/2', -2, 0), ('3s1/2', -1, 2),
          ('3p1/2', 1, 2), ('3p3/2', -2, 1), ('3d3/2', 2, 1), ('3d5/2', -3, 0)]
for nm, kap, nr in states:
    E = F_(level(nr, kap, aAg))
    print(f"{nm}  {kap:+d}  {nr}  {E:.9f}  {shot['Ag', kap][nr - (kap > 0)]:.9f}  {(1 - E) * mc2_keV:.4f}")
print(f"states per shell found by shooting, n=1,2,3: {shell[1]}, {shell[2]}, {shell[3]}")
a = F_(aAg)
for nm, n, k in (('1s1/2', 1, 1), ('2p1/2', 2, 1), ('2p3/2', 2, 2)):
    b2 = a**2 / (2 * n**2); b4 = b2 + a**4 / (2 * n**4) * (n / k - 0.75)
    print(f"{nm} binding to a^2: {b2 * mc2_keV:.4f} keV, to a^4: {b4 * mc2_keV:.4f} keV")
split = F_(level(0, -2, aAg) - level(1, 1, aAg))
print(f"2p3/2 - 2p1/2: exact {split:.8f} mc^2 = {split * mc2_keV:.4f} keV; a^4/32 = {a**4 / 32 * mc2_keV:.4f} keV")
for nm, kap, nr in states[:3]:
    E = level(nr, kap, aAg); lam, nu, eta = scales(E, aAg)
    gam, g, f, s = coeffs(kap, aAg, E, 2)
    print(f"{nm}: lam = {F_(lam):.6f} mc/hbar, nu = {F_(nu):.6f}, eta = {F_(eta):.6f}")
    for k in range(nr + 1):
        print(f"  k={k}: g = {F_(g[k]):.6f}, f = {F_(f[k]):.6f}, |s| = {abs(F_(s[k])):.6f}")
    if nr:
        print(f"  D_1 = {F_(2 * gam + 1):.6f}, f1/g1 = {F_(f[1] / g[1]):.6f}, zero of G polynomial at rho = {F_(-g[0] / g[1]):.6f}")
gam, g, f, s, kmin = bad
print(f"kappa=+1, n_r=0 candidate, E = {E1:.9f} mc^2: f0 = {F_(f[0]):.6f}, ratio bound from k = {kmin}")
print("  s_0..s_3 = " + ", ".join(f"{F_(c):.6f}" for c in s[:4]))
for t in (1, 5, 10, 20):
    print(f"  rho = {t}: G(kappa=+1) = {F_(radial(gam, g, t)):.4e}, G(kappa=-1) = {F_(radial(gam, [mp.mpf(1)], t)):.4e}")
print(f"  |sin mismatch| at this E: kappa=-1 {sm:.1e}, kappa=+1 {spl:.4f}")
print(f"r^-gamma solution, factor per decade inward, Ag: norm {F_(decade['Ag', 0]):.4f}, 1/r {F_(decade['Ag', 1]):.4f}")
print(f"same, a = 0.9 (gamma = {F_(gamma_of(1, mp.mpf('0.9'))):.6f}): norm {F_(decade['0.9', 0]):.4f}, 1/r {F_(decade['0.9', 1]):.4f}")
for name, lab in (('0.9', 'model a = 0.9'), ('rep', 'repulsive a = -47 alpha')):
    for kap in (-1, 1):
        print(f"{lab}, kappa={kap:+d}, shooting E (mc^2): " + ", ".join(f"{E:.8f}" for E in shot[name, kap]))
print("checks complete")
```

Running it gives:

```
Z = 47, alpha = 0.0072973526, a = Z alpha = 0.34297557, mc^2 = 510.99895 keV
gamma(|kappa|=1,2,3) = 0.93934432, 1.97037249, 2.98033014
gamma(1) = 1/2 at Z = 118.68; gamma(1) = 0 at Z = 137.04
state  kappa n_r  E formula (mc^2)  E shooting (mc^2)  binding (keV)
1s1/2  -1  0  0.939344323  0.939344323  30.9950
2s1/2  -1  1  0.984719331  0.984719331  7.8084
2p1/2  +1  1  0.984719331  0.984719331  7.8084
2p3/2  -2  0  0.985186246  0.985186246  7.5698
3s1/2  -1  2  0.993261114  0.993261114  3.4436
3p1/2  +1  2  0.993261114  0.993261114  3.4436
3p3/2  -2  1  0.993399782  0.993399782  3.3727
3d3/2  +2  1  0.993399782  0.993399782  3.3727
3d5/2  -3  0  0.993443381  0.993443381  3.3504
states per shell found by shooting, n=1,2,3: 2, 8, 18
1s1/2 binding to a^2: 30.0550 keV, to a^4: 30.9388 keV
2p1/2 binding to a^2: 7.5137 keV, to a^4: 7.7899 keV
2p3/2 binding to a^2: 7.5137 keV, to a^4: 7.5690 keV
2p3/2 - 2p1/2: exact 0.00046691 mc^2 = 0.2386 keV; a^4/32 = 0.2210 keV
1s1/2: lam = 0.342976 mc/hbar, nu = 0.176851, eta = 0.939344
  k=0: g = 1.000000, f = -0.176851, |s| = 0.000000
2s1/2: lam = 0.174149 mc/hbar, nu = 0.087745, eta = 1.939344
  k=0: g = 1.000000, f = -0.176851, |s| = 1.015518
  k=1: g = -1.047532, f = 0.091916, |s| = 0.000000
  D_1 = 2.878689, f1/g1 = -0.087745, zero of G polynomial at rho = 0.954625
2p1/2: lam = 0.174149 mc/hbar, nu = 0.087745, eta = 1.939344
  k=0: g = 1.000000, f = 5.654468, |s| = 65.442163
  k=1: g = 22.038564, f = -1.933770, |s| = 0.000000
  D_1 = 2.878689, f1/g1 = -0.087745, zero of G polynomial at rho = -0.045375
kappa=+1, n_r=0 candidate, E = 0.939344323 mc^2: f0 = 5.654468, ratio bound from k = 6
  s_0..s_3 = 32.973006, 22.908352, 11.812421, 4.842457
  rho = 1: G(kappa=+1) = 8.0649e+00, G(kappa=-1) = 3.6788e-01
  rho = 5: G(kappa=+1) = 2.6256e+02, G(kappa=-1) = 3.0556e-02
  rho = 10: G(kappa=+1) = 2.0365e+04, G(kappa=-1) = 3.9482e-04
  rho = 20: G(kappa=+1) = 2.3391e+08, G(kappa=-1) = 3.4374e-08
  |sin mismatch| at this E: kappa=-1 9.3e-13, kappa=+1 0.2645
r^-gamma solution, factor per decade inward, Ag: norm 7.5629, 1/r 75.6291
same, a = 0.9 (gamma = 0.435890): norm 0.7444, 1/r 7.4435
model a = 0.9, kappa=-1, shooting E (mc^2): 0.43588989, 0.84731632
model a = 0.9, kappa=+1, shooting E (mc^2): 0.84731632
repulsive a = -47 alpha, kappa=-1, shooting E (mc^2): -0.98471933
repulsive a = -47 alpha, kappa=+1, shooting E (mc^2): -0.93934432, -0.98471933
checks complete
```
